# Uniform Molecular Flux in a Cavity with Zero Net Sticking: a program that tests the result

```python
"""
RESULT UNDER TEST
A closed-bottom cavity of any shape is exposed to an isotropic dilute gas.
With free flight, zero net sticking and cosine-law re-emission, the steady
flux Gamma arriving on every wall equals the external flux Gamma0.

Symbols: K = cos(a) cos(b) / (pi r^2), exchange kernel of two wall points;
F = cosine-weighted share of a wall point's hemisphere filled by the mouth;
s = sticking probability; N = mean further wall hits before escape;
V = cavity volume; A = area.  Cavity lengths are in nm, bowls have mouth
radius 1.  The ray tracer starts with an empty cavity and follows each
molecule until it escapes; it never uses the expected uniform answer.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(7)


# ---------- deterministic balance on a half-spheroid bowl ----------
def bowl(depth, n_beta, n_phi, n_dir=400):
    """Points, normals, areas, kernel and mouth share F of a convex bowl."""
    node, weight = np.polynomial.legendre.leggauss(n_beta)
    beta = (node + 1) * np.pi / 4
    w_beta = weight * np.pi / 4
    phi = 2 * np.pi * (np.arange(n_phi) + 0.5) / n_phi
    b, f = np.repeat(beta, n_phi), np.tile(phi, n_beta)
    pts = np.stack([np.sin(b) * np.cos(f), np.sin(b) * np.sin(f),
                    -depth * np.cos(b)], axis=1)
    nrm = -pts / np.array([1, 1, depth**2])
    nrm /= np.linalg.norm(nrm, axis=1)[:, None]
    area = (np.sin(b) * np.sqrt(np.cos(b)**2 + (depth * np.sin(b))**2)
            * np.repeat(w_beta, n_phi) * 2 * np.pi / n_phi)
    proj = nrm @ pts.T - np.sum(nrm * pts, axis=1)[:, None]
    sq = np.sum(pts**2, axis=1)
    r2 = sq[:, None] + sq[None, :] - 2 * pts @ pts.T
    np.fill_diagonal(r2, 1.0)
    kernel = proj * proj.T / (np.pi * r2**2)
    np.fill_diagonal(kernel, 0.0)
    # mouth share: count cosine-weighted directions that cross the mouth
    grid = (np.arange(n_dir) + 0.5) / n_dir
    c, psi = np.meshgrid(np.sqrt(grid), 2 * np.pi * grid, indexing="ij")
    sn = np.sqrt(1 - c**2)
    share = []
    for bb in beta:
        x, z = np.sin(bb), -depth * np.cos(bb)
        n = np.array([-x, 0.0, -z / depth**2])
        n /= np.linalg.norm(n)
        e2 = np.cross(n, [0.0, 1.0, 0.0])
        dx = c * n[0] + sn * np.sin(psi) * e2[0]
        dy = sn * np.cos(psi)
        dz = c * n[2] + sn * np.sin(psi) * e2[2]
        t = -z / np.where(dz > 1e-12, dz, 1e-12)
        inside = (x + t * dx)**2 + (t * dy)**2 < 1
        share.append(np.mean(inside & (dz > 1e-12)))
    return pts, nrm, area, kernel, np.repeat(share, n_phi), b


def solve_balance(kernel, area, direct):
    return np.linalg.solve(np.eye(len(area)) - kernel * area, direct)


bowl_depth = 2.0
_, _, a_c, k_c, f_c, _ = bowl(bowl_depth, 16, 24)
dev_coarse = np.max(np.abs(solve_balance(k_c, a_c, f_c) - 1))
pts, _, a_f, k_f, f_f, _ = bowl(bowl_depth, 32, 48)
dev_fine = np.max(np.abs(solve_balance(k_f, a_f, f_f) - 1))
closure_error = np.max(np.abs(f_f + k_f @ a_f - 1))
# tolerances: mesh error from the omitted diagonal cell of the kernel
assert dev_fine < 0.01 and dev_fine < dev_coarse
assert closure_error < 0.01
root = np.sqrt(a_f)
top_eigenvalue = np.linalg.eigvalsh(root[:, None] * k_f * root)[-1]
assert top_eigenvalue < 1
h = pts[:, 2] + 0.5 * pts[:, 0] + 0.3
left = np.sum(a_f * h**2) - (a_f * h) @ k_f @ (a_f * h)
right = (0.5 * a_f @ (k_f * (h[:, None] - h[None, :])**2) @ a_f
         + np.sum(a_f * f_f * h**2))
assert left > 0 and abs(left / right - 1) < 0.01

# vertical beam into a hemisphere: the flux must follow cos(beta) + 1/2
_, n_h, a_h, k_h, f_h, beta_h = bowl(1.0, 32, 48)
assert np.max(np.abs(f_h - 0.5)) < 0.005
assert np.max(np.abs(k_h[~np.eye(len(a_h), dtype=bool)]
                     - 1 / (4 * np.pi))) < 1e-6
beam_flux = solve_balance(k_h, a_h, n_h[:, 2])
beam_error = np.max(np.abs(beam_flux - np.cos(beta_h) - 0.5))
assert beam_error < 0.005

# ---------- bent, undercut polyhedral hole ----------
# each hexagonal ring: corner radius, depth, sideways shift (nm)
rings = [(50, 0, 0), (50, 200, 60), (100, 200, 80), (70, 400, 50)]
names = ["neck", "roof", "chamber side", "bottom"]
MOUTH = 4
angle = np.arange(6) * np.pi / 3
corners = [np.stack([r * np.cos(angle) + shift, r * np.sin(angle),
                     np.full(6, -float(z))], axis=1) for r, z, shift in rings]
tri, region = [], []
for i in range(3):
    up, lo = corners[i], corners[i + 1]
    for k in range(6):
        m = (k + 1) % 6
        tri += [(lo[k], lo[m], up[k]), (lo[m], up[m], up[k])]
        region += [i, i]
for k in range(6):
    m = (k + 1) % 6
    lo, up = corners[3], corners[0]
    tri += [(lo.mean(axis=0), lo[m], lo[k]), (up.mean(axis=0), up[k], up[m])]
    region += [3, MOUTH]
tri, region = np.array(tri), np.array(region)
edge1, edge2 = tri[:, 1] - tri[:, 0], tri[:, 2] - tri[:, 0]
outward = np.cross(edge1, edge2)
tri_area = np.linalg.norm(outward, axis=1) / 2
assert np.allclose(outward.sum(axis=0), 0, atol=1e-8)      # closed surface
outward /= 2 * tri_area[:, None]
volume = np.sum(tri[:, 0] * np.cross(tri[:, 1], tri[:, 2])) / 6
assert volume > 0
areas = np.bincount(region, tri_area, 5)
a_mouth, a_wall = areas[MOUTH], areas[:4].sum()
local = np.linalg.inv(np.stack([edge1, edge2, outward], axis=2))
offset = np.einsum("tij,tj->ti", local, tri[:, 0])


def directions(normal, cosine_law=True):
    u = rng.random(len(normal))
    c = np.sqrt(u) if cosine_law else u
    sn, psi = np.sqrt(1 - c**2), 2 * np.pi * rng.random(len(normal))
    helper = np.where(np.abs(normal[:, :1]) < 0.7, [[1., 0, 0]], [[0, 1., 0]])
    e1 = np.cross(normal, helper)
    e1 /= np.linalg.norm(e1, axis=1)[:, None]
    e2 = np.cross(normal, e1)
    return (c[:, None] * normal + (sn * np.cos(psi))[:, None] * e1
            + (sn * np.sin(psi))[:, None] * e2)


def next_hit(x, d):
    """Distance to, and index of, the first triangle crossed outward."""
    dw = d @ local[:, 2].T
    forward = dw > 0
    t = (offset[:, 2] - x @ local[:, 2].T) / np.where(forward, dw, 1.0)
    u = x @ local[:, 0].T - offset[:, 0] + t * (d @ local[:, 0].T)
    v = x @ local[:, 1].T - offset[:, 1] + t * (d @ local[:, 1].T)
    tol = 1e-9
    ok = forward & (t > 1e-7) & (u > -tol) & (v > -tol) & (u + v < 1 + tol)
    t = np.where(ok, t, np.inf)
    j = np.argmin(t, axis=1)
    return t[np.arange(len(x)), j], j


def follow(start, n, cosine_law=True, batches=20):
    """Launch n molecules evenly from one region; follow all to escape."""
    ids = np.flatnonzero(region == start)
    j = rng.choice(ids, n, p=tri_area[ids] / tri_area[ids].sum())
    u, v = rng.random(n), rng.random(n)
    flip = u + v > 1
    u, v = np.where(flip, 1 - u, u), np.where(flip, 1 - v, v)
    x = tri[j, 0] + u[:, None] * edge1[j] + v[:, None] * edge2[j]
    d = directions(-outward[j])
    batch, previous = np.arange(n) % batches, np.full(n, start)
    hits, hits_k = np.zeros((batches, 4)), np.zeros((batches, 4))
    path, moves, steps = np.zeros(batches), np.zeros((5, 5)), []
    lost, k = 0, 0
    while len(x):
        t, j = next_hit(x, d)
        good = np.isfinite(t)
        lost += np.sum(~good)
        x, d, t, j = x[good], d[good], t[good], j[good]
        batch, previous = batch[good], previous[good]
        path += np.bincount(batch, t, batches)
        reg = region[j]
        moves += np.bincount(previous * 5 + reg, minlength=25).reshape(5, 5)
        wall = reg != MOUTH
        x = (x + t[:, None] * d)[wall]
        j, batch, previous = j[wall], batch[wall], reg[wall]
        count = np.bincount(batch * 4 + previous,
                            minlength=4 * batches).reshape(batches, 4)
        hits += count
        hits_k += k * count
        steps.append(count.sum(axis=0))
        d = directions(-outward[j], cosine_law)
        k += 1
    assert lost <= 1e-5 * n
    per = n / batches
    return hits / per, hits_k / per, path / per, moves, np.array(steps)


def mean_err(sample):
    return (sample.mean(axis=0),
            sample.std(axis=0, ddof=1) / np.sqrt(len(sample)))


n_mol = 60000
hits, hits_k, path, moves, steps = follow(MOUTH, n_mol)
flux, flux_err = mean_err(hits * a_mouth / areas[:4])
assert np.all(np.abs(flux - 1) < 5 * flux_err) and np.all(flux_err < 0.03)
direct = steps[0] / n_mol * a_mouth / areas[:4]
assert direct[1] == 0                       # the roof never sees the mouth
mean_hits, mean_hits_err = mean_err(hits.sum(axis=1))
assert abs(mean_hits - a_wall / a_mouth) < 5 * mean_hits_err
mean_path, mean_path_err = mean_err(path)
assert abs(mean_path - 4 * volume / a_mouth) < 5 * mean_path_err
# detailed balance: as many flights i -> j as j -> i (counting noise)
assert np.all(np.abs(moves - moves.T) <= 5 * np.sqrt(moves + moves.T))

# sticking: hits before arrival at the bottom = hits after leaving it
before, before_err = mean_err(hits_k[:, 3] / hits[:, 3])
back = follow(3, 12000)[0].sum(axis=1)
after, after_err = mean_err(back)
assert abs(before - after) < 5 * np.hypot(before_err, after_err)
assert abs(before / after - 1) < 0.15       # sampling noise of both runs
sticking = [1e-4, 1e-3, 1e-2]
order = np.arange(len(steps))
bottom = [np.sum((1 - s)**order * steps[:, 3]) / steps[:, 3].sum()
          for s in sticking]
assert abs((1 - bottom[0]) / (sticking[0] * after) - 1) < 0.15

# re-emission uniform in solid angle must break the uniform flux
wrong, wrong_err = mean_err(follow(MOUTH, 40000, False)[0]
                            * a_mouth / areas[:4])
assert np.max(np.abs(wrong - 1) / wrong_err) > 5

# ---------- gas numbers ----------
p_torr, temp, molar_g, diameter = 0.1, 900.0, 100.0, 0.5e-9
p = p_torr * const.torr
mass = molar_g * 1e-3 / const.N_A
kT = const.k * temp
density = p / kT
speed = np.sqrt(8 * kT / (np.pi * mass))
gamma0 = p / np.sqrt(2 * np.pi * mass * kT)
v0 = np.sqrt(2 * kT / mass)
one_way = density * v0 * quad(lambda y: y * np.exp(-y * y), 0, 12)[0] \
    / np.sqrt(np.pi)
assert abs(one_way / gamma0 - 1) < 1e-8
assert abs(density * speed / 4 / gamma0 - 1) < 1e-12
inverse_speed = (quad(lambda y: y**2 * np.exp(-y * y), 0, 12)[0]
                 / quad(lambda y: y**3 * np.exp(-y * y), 0, 12)[0] / v0)
assert abs(inverse_speed * speed - 1) < 1e-8
visit = mean_path * 1e-9 * inverse_speed
entry_rate = gamma0 * a_mouth * 1e-18
number_inside = density * volume * 1e-27
assert abs(entry_rate * visit / number_inside - 1) \
    < 5 * mean_path_err / mean_path
free_path = kT / (np.sqrt(2) * np.pi * diameter**2 * p)
cold = 50.0
cold_change = np.sqrt(temp / (temp - cold)) - 1
residence = 1e-6
film_volume = 0.02e-27
growth = sticking[0] * gamma0 * film_volume

# ---------- printed numbers ----------
print(f"Bowl depth / mouth radius: {bowl_depth:.1f}")
print(f"Bowl max |flux ratio - 1|, coarse mesh: {dev_coarse:.1e}")
print(f"Bowl max |flux ratio - 1|, fine mesh: {dev_fine:.1e}")
print(f"Bowl max closure error: {closure_error:.1e}")
print(f"Bowl largest kernel eigenvalue: {top_eigenvalue:.4f}")
print(f"Uniqueness identity, left and right: {left:.4f} {right:.4f}")
print(f"Hemisphere beam flux ratio, lowest node: {beam_flux[0]:.3f}")
print(f"Hemisphere beam flux ratio, highest node: {beam_flux[-1]:.3f}")
print(f"Hemisphere beam law max error: {beam_error:.1e}")
print("Hole rings (corner radius, depth, shift) in nm:")
print("  " + " ".join(str(r) for r in rings))
print(f"Mouth area: {a_mouth:.0f} nm2; wall area: {a_wall:.0f} nm2")
print(f"Cavity volume: {volume:.4e} nm3")
print(f"Molecules followed: {n_mol}")
print("Region: area nm2, flux/Gamma0, std error, direct part/Gamma0")
for i, name in enumerate(names):
    print(f"  {name}: {areas[i]:.0f}, {flux[i]:.3f}, {flux_err[i]:.3f}, "
          f"{direct[i]:.4f}")
print(f"Wall hits per visit, traced: {mean_hits:.2f} +- {mean_hits_err:.2f}")
print(f"Wall hits per visit, area ratio: {a_wall / a_mouth:.2f}")
print(f"Path per visit, traced: {mean_path:.0f} +- {mean_path_err:.0f} nm")
print(f"Path per visit, 4V/A_mouth: {4 * volume / a_mouth:.0f} nm")
print("Flux/Gamma0 with re-emission uniform in solid angle:")
for i, name in enumerate(names):
    print(f"  {name}: {wrong[i]:.3f} +- {wrong_err[i]:.3f}")
print(f"Hits before reaching bottom: {before:.1f} +- {before_err:.1f}")
print(f"Hits after leaving bottom (N): {after:.1f} +- {after_err:.1f}")
for s, value in zip(sticking, bottom):
    print(f"Bottom flux/Gamma0 at sticking {s:.0e}: {value:.4f}")
print(f"Pressure: {p_torr} Torr; temperature: {temp:.0f} K")
print(f"Molar mass: {molar_g:.0f} g/mol; diameter: {diameter*1e9:.1f} nm")
print(f"Mean speed: {speed:.1f} m/s")
print(f"Gas number density: {density * 1e-6:.3e} cm^-3")
print(f"External flux Gamma0: {gamma0 * 1e-4:.3e} cm^-2 s^-1")
print(f"Entry rate through mouth: {entry_rate:.3e} s^-1")
print(f"Mean number inside, pV/kT: {number_inside:.2f}")
print(f"Mean flight time per visit: {visit * 1e9:.2f} ns")
print(f"Gas mean free path: {free_path * 1e6:.0f} um")
print(f"Free path / mouth width (100 nm): {free_path / 100e-9:.0f}")
print(f"Gas collisions per visit: {mean_path * 1e-9 / free_path:.2e}")
print(f"Gamma0 rise if gas is {cold:.0f} K colder: {100*cold_change:.1f} %")
print(f"Assumed surface residence per hit: {residence * 1e6:.0f} us")
print(f"Surface time per visit: {mean_hits * residence * 1e6:.1f} us")
print(f"Adsorbed density: {gamma0 * residence * 1e-18:.3f} nm^-2")
print(f"Assumed film volume per molecule: {film_volume * 1e27:.2f} nm3")
print(f"Growth rate at sticking 1e-4: {growth * 60e9:.1f} nm/min")
print("PASS")
```

Printed output:

```
Bowl depth / mouth radius: 2.0
Bowl max |flux ratio - 1|, coarse mesh: 7.6e-03
Bowl max |flux ratio - 1|, fine mesh: 1.9e-03
Bowl max closure error: 8.4e-04
Bowl largest kernel eigenvalue: 0.7241
Uniqueness identity, left and right: 4.1261 4.1225
Hemisphere beam flux ratio, lowest node: 1.500
Hemisphere beam flux ratio, highest node: 0.502
Hemisphere beam law max error: 1.2e-03
Hole rings (corner radius, depth, shift) in nm:
  (50, 0, 0) (50, 200, 60) (100, 200, 80) (70, 400, 50)
Mouth area: 6495 nm2; wall area: 196959 nm2
Cavity volume: 5.0922e+06 nm3
Molecules followed: 60000
Region: area nm2, flux/Gamma0, std error, direct part/Gamma0
  neck: 61328, 1.005, 0.006, 0.1018
  roof: 19486, 1.011, 0.011, 0.0000
  chamber side: 103414, 1.009, 0.010, 0.0016
  bottom: 12731, 1.008, 0.009, 0.0069
Wall hits per visit, traced: 30.55 +- 0.26
Wall hits per visit, area ratio: 30.32
Path per visit, traced: 3159 +- 27 nm
Path per visit, 4V/A_mouth: 3136 nm
Flux/Gamma0 with re-emission uniform in solid angle:
  neck: 0.835 +- 0.007
  roof: 1.519 +- 0.023
  chamber side: 1.395 +- 0.020
  bottom: 1.719 +- 0.027
Hits before reaching bottom: 81.0 +- 0.9
Hits after leaving bottom (N): 81.6 +- 0.7
Bottom flux/Gamma0 at sticking 1e-04: 0.9920
Bottom flux/Gamma0 at sticking 1e-03: 0.9247
Bottom flux/Gamma0 at sticking 1e-02: 0.5405
Pressure: 0.1 Torr; temperature: 900 K
Molar mass: 100 g/mol; diameter: 0.5 nm
Mean speed: 436.5 m/s
Gas number density: 1.073e+15 cm^-3
External flux Gamma0: 1.171e+19 cm^-2 s^-1
Entry rate through mouth: 7.605e+08 s^-1
Mean number inside, pV/kT: 5.46
Mean flight time per visit: 7.24 ns
Gas mean free path: 839 um
Free path / mouth width (100 nm): 8391
Gas collisions per visit: 3.76e-03
Gamma0 rise if gas is 50 K colder: 2.9 %
Assumed surface residence per hit: 1 us
Surface time per visit: 30.6 us
Adsorbed density: 0.117 nm^-2
Assumed film volume per molecule: 0.02 nm3
Growth rate at sticking 1e-4: 14.1 nm/min
PASS
```
